# Central Deflection of a Clamped Graphene Blister under Pressure: verification in Python

```python
"""Clamped circular graphene blister under uniform pressure.
Result under test: p = K E d^3 / a^4, hence d = a (p a/(K E))^(1/3).
p: pressure difference (MPa), a: radius (um), d: central deflection (um),
E: two-dimensional Young modulus (N/m), nu: Poisson ratio,
K: dimensionless coefficient. Note that 1 MPa um = 1 N/m = 1 J/m^2.
The law is compared with energy minimization, and its neglected effects
are sized by separate calculations.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, root

a, p, K, E, nu = 2.5, 1.0, 3.09, 347.0, 0.16
# Rough typical values, used only to size neglected effects
pretension = 0.07          # N/m
bending_eV = 1.5           # eV
breaking_tension = 40.0    # N/m
softening = -700.0         # N/m, uniaxial tension = E*strain + softening*strain^2
adhesion_low, adhesion_high = 0.1, 0.4   # J/m^2


def membrane_profile(scaled_pretension=0.0):
    """Solve the scaled moderate-slope membrane equations by shooting."""
    start = 1e-4

    def integrate(n0):
        def rhs(x, y):
            n, dn, drop, vol = y
            return [dn, -3*dn/x - 1/(8*n*n), x/(2*n), x**3/(2*n)]
        y0 = [n0 - start**2/(64*n0**2), -start/(32*n0**2),
              start**2/(4*n0), start**4/(8*n0)]
        return solve_ivp(rhs, (start, 1), y0, rtol=1e-10, atol=1e-12).y[:, -1]

    def edge_displacement(n0):
        n, dn = integrate(n0)[:2]
        return (1-nu)*(n-scaled_pretension) + dn

    n0 = brentq(edge_displacement, 0.36, 0.6, xtol=1e-12)
    n_edge, _, height, volume = integrate(n0)
    return n0, n_edge, height, volume/height


def minimize_energy(p, a, E, N0=0.0):
    """Minimize stretching energy minus pressure work; return d, potential,
    and enclosed volume. Radial and vertical displacements are polynomials."""
    size = 6
    x, weight = leg.leggauss(40)
    t = (x+1)/2
    r = a*t
    area = 2*np.pi*r*weight*a/2
    s = 2*t*t-1
    P = leg.legvander(s, size-1)
    dP = leg.legval(s, leg.legder(np.eye(size))).T
    tc = t[:, None]
    f = (1-tc**2)*P
    df = (-2*tc*P + (1-tc**2)*4*tc*dP)/a
    g = tc*f
    dg = f/a + tc*df
    stiff = E/(1-nu**2)

    def energy_and_gradient(c):
        slope = df @ c[:size]
        er = dg @ c[size:] + slope**2/2
        et = (g @ c[size:])/r
        Nr = N0 + stiff*(er+nu*et)
        Nt = N0 + stiff*(et+nu*er)
        density = N0*(er+et) + stiff*(er**2+et**2+2*nu*er*et)/2
        value = area @ (density - p*(f @ c[:size]))
        grad_w = df.T @ (area*Nr*slope) - p*(f.T @ area)
        grad_u = dg.T @ (area*Nr) + g.T @ (area*Nt/r)
        return value, np.concatenate([grad_w, grad_u])

    c = np.zeros(2*size)
    c[0] = 0.1*a
    c = minimize(energy_and_gradient, c, jac=True, method="BFGS",
                 options={"gtol": 1e-7, "maxiter": 2000}).x
    c = root(lambda z: energy_and_gradient(z)[1], c, tol=1e-12).x
    value, gradient = energy_and_gradient(c)
    assert np.max(np.abs(gradient)) < 1e-6
    centre = c[:size] @ (-1.0)**np.arange(size)
    return centre, value, area @ (f @ c[:size])


def large_rotation_deflection(p):
    """Membrane with unrestricted rotation, pressure normal to the deformed
    sheet, and tensions linear in the principal stretches."""
    stiff = E/(1-nu**2)
    start = 1e-4*a

    def integrate(strain0):
        def rhs(R, y):
            u, H, drop = y
            r = R+u
            V = p*r*r/2
            force = np.hypot(H, V)
            e2 = u/R
            e1 = force/(R*stiff) - nu*e2
            T2 = stiff*(e2+nu*e1)
            dw = -(1+e1)*V/force
            # subtract 1 without cancellation at small slope
            cosine_less_one = -V*V/(force*(force+H))
            du = e1 + (1+e1)*cosine_less_one
            return [du, T2+p*r*dw, -dw]
        y0 = [strain0*start, start*stiff*(1+nu)*strain0, 0.0]
        return solve_ivp(rhs, (start, a), y0, rtol=1e-9, atol=1e-12).y[:, -1]

    scale = (1-nu)*(p*a/E)**(2/3)
    strain0 = brentq(lambda z: integrate(z*scale)[0], 0.36, 0.6, xtol=1e-10)
    return integrate(strain0*scale)[2]


# Main answer, with its intermediate values
load = p*a
ratio = load/(K*E)
d = a*ratio**(1/3)

# Coefficient and tensions from the membrane equations
n_centre, n_edge, height, fill = membrane_profile()
K_solved = height**-3
q = p*a/E
d_solved = a*q**(1/3)*height
N_centre = E*q**(2/3)*n_centre
N_edge = E*q**(2/3)*n_edge
strain = (1-nu)*N_centre/E
edge_slope = p*a/(2*N_edge)
assert abs(K_solved-K) < 0.01      # K is given to three digits

# Energy minimization tests the law and each exponent
d_energy, potential, volume = minimize_energy(p, a, E)
assert abs(d_energy/d_solved-1) < 1e-4
assert abs(d_energy/d-1) < 2e-3    # rounding of the given K
power_p = np.log(minimize_energy(8*p, a, E)[0]/d_energy)/np.log(8)
power_a = np.log(minimize_energy(p, 2*a, E)[0]/d_energy)/np.log(2)
power_E = np.log(minimize_energy(p, a, 2*E)[0]/d_energy)/np.log(2)
assert abs(power_p-1/3) < 1e-4
assert abs(power_a-4/3) < 1e-4
assert abs(power_E+1/3) < 1e-4

# Simple spherical-cap estimate
K_cap = 8/(3*(1-nu))
cap_strain = 2*d**2/(3*a**2)
cap_radius = (a*a+d*d)/(2*d)
arc_strain = cap_radius*np.arcsin(a/cap_radius)/a-1
assert abs(cap_strain/arc_strain-1) < 0.01
assert abs(K_cap/K_solved-1) < 0.05
d_cap = a*(load/(K_cap*E))**(1/3)

# Energy released when the edge peels at constant pressure
release = 1.25*fill*p*d_solved
step = 1e-3
inner, outer = a*(1-step), a*(1+step)
release_energy = (minimize_energy(p, inner, E)[1]
                  - minimize_energy(p, outer, E)[1])/(np.pi*(outer**2-inner**2))
assert abs(release_energy/release-1) < 1e-3
assert abs(potential/(-0.75*p*volume)-1) < 1e-4
p_peel = [p*(g/release)**0.75 for g in (adhesion_low, adhesion_high)]
for pressure, adhesion in zip(p_peel, (adhesion_low, adhesion_high)):
    check = 1.25*fill*pressure*minimize_energy(pressure, a, E)[0]
    assert abs(check/adhesion-1) < 1e-3

# Pretension
height_tense = membrane_profile(pretension/(E*q**(2/3)))[2]
d_tense = a*q**(1/3)*height_tense
assert abs(minimize_energy(p, a, E, pretension)[0]/d_tense-1) < 1e-4
change_tense = 100*(d_tense/d_solved-1)

# Large rotations; the cubic law must return at low pressure
low = 1e-4*p
d_low = a*(low*a/E)**(1/3)*height
assert abs(large_rotation_deflection(low)/d_low-1) < 1e-3
d_rotation = large_rotation_deflection(p)
change_rotation = 100*(d_rotation/d_solved-1)
assert abs(change_rotation) < 5

# Bending: test edge-layer estimate on a plate of unit radius and unit tension
layer = 0.01
points = 1000
h = 1/points
x = np.arange(1, points)*h
matrix = np.diag(-2*layer**2/h**2 - layer**2/x**2 - 1)
matrix += np.diag(layer**2*(1/h**2+1/(2*h*x[:-1])), 1)
matrix += np.diag(layer**2*(1/h**2-1/(2*h*x[1:])), -1)
plate_slope = np.linalg.solve(matrix, x/2)
plate_height = -h*np.sum(plate_slope)
assert abs((0.25-plate_height)/(0.5*layer)-1) < 0.02
bending_J = bending_eV*charge
edge_length_nm = np.sqrt(bending_J/N_edge)*1e9
bending_loss_nm = edge_slope*edge_length_nm
bending_only_m = (p*1e6)*(a*1e-6)**4/(64*bending_J)

# Estimated elastic softening at the central strain
E_soft = E + softening*strain
change_soft = 100*((E/E_soft)**(1/3)-1)

print(f"radius a = {a:.2f} um")
print(f"pressure difference p = {p:.2f} MPa")
print(f"given coefficient K = {K:.2f}")
print(f"two-dimensional modulus E = {E:.1f} N/m")
print(f"Poisson ratio = {nu:.2f}")
print(f"p a = {load:.3f} N/m")
print(f"K E = {K*E:.2f} N/m")
print(f"p a/(K E) = {ratio:.6f}")
print(f"deflection/radius = {d/a:.5f}")
print(f"MAIN RESULT: deflection = {d:.4f} um = {1000*d:.1f} nm")
print(f"pressure recovered from deflection = {K*E*d**3/a**4:.6f} MPa")
print(f"K solved from membrane equations = {K_solved:.4f}")
print(f"scaled central height W(0) = {height:.5f}")
print(f"scaled central tension n(0) = {n_centre:.5f}")
print(f"deflection with solved K = {1000*d_solved:.2f} nm")
print(f"deflection by energy minimization = {1000*d_energy:.2f} nm")
print(f"fitted power of pressure = {power_p:.5f}")
print(f"fitted power of radius = {power_a:.5f}")
print(f"fitted power of modulus = {power_E:.5f}")
print(f"spherical-cap coefficient = {K_cap:.4f}")
print(f"spherical-cap deflection = {1000*d_cap:.1f} nm")
print(f"shallow-cap mean strain = {100*cap_strain:.3f} percent")
print(f"central tension = {N_centre:.3f} N/m")
print(f"radial edge tension = {N_edge:.3f} N/m")
print(f"central strain = {100*strain:.3f} percent")
print(f"edge slope = {edge_slope:.4f}")
print(f"rough breaking tension = {breaking_tension:.0f} N/m")
print(f"central/breaking tension = {N_centre/breaking_tension:.3f}")
print(f"volume factor C = {fill:.4f}")
print(f"peeling energy release G = {release:.4f} J/m^2")
print(f"rough adhesion, low = {adhesion_low:.1f} J/m^2")
print(f"rough adhesion, high = {adhesion_high:.1f} J/m^2")
print(f"peeling pressure, low adhesion = {p_peel[0]:.2f} MPa")
print(f"peeling pressure, high adhesion = {p_peel[1]:.2f} MPa")
print(f"rough pretension = {pretension:.2f} N/m")
print(f"deflection change by pretension = {change_tense:.2f} percent")
print(f"deflection with large rotations = {1000*d_rotation:.1f} nm")
print(f"change by large rotations = {change_rotation:.2f} percent")
print(f"rough softening coefficient = {softening:.0f} N/m")
print(f"softened modulus estimate = {E_soft:.1f} N/m")
print(f"change by softening estimate = {change_soft:.2f} percent")
print(f"rough bending stiffness = {bending_eV:.1f} eV")
print(f"bending edge length = {edge_length_nm:.3f} nm")
print(f"bending loss if tension stayed fixed (upper estimate) = {bending_loss_nm:.3f} nm")
print(f"false bending-only deflection = {bending_only_m:.2f} m")
print("no test failed")
```

Output:

```
radius a = 2.50 um
pressure difference p = 1.00 MPa
given coefficient K = 3.09
two-dimensional modulus E = 347.0 N/m
Poisson ratio = 0.16
p a = 2.500 N/m
K E = 1072.23 N/m
p a/(K E) = 0.002332
deflection/radius = 0.13260
MAIN RESULT: deflection = 0.3315 um = 331.5 nm
pressure recovered from deflection = 1.000000 MPa
K solved from membrane equations = 3.0936
scaled central height W(0) = 0.68629
scaled central tension n(0) = 0.41709
deflection with solved K = 331.38 nm
deflection by energy minimization = 331.38 nm
fitted power of pressure = 0.33333
fitted power of radius = 1.33333
fitted power of modulus = -0.33333
spherical-cap coefficient = 3.1746
spherical-cap deflection = 328.5 nm
shallow-cap mean strain = 1.172 percent
central tension = 5.399 N/m
radial edge tension = 4.014 N/m
central strain = 1.307 percent
edge slope = 0.3114
rough breaking tension = 40 N/m
central/breaking tension = 0.135
volume factor C = 0.5245
peeling energy release G = 0.2172 J/m^2
rough adhesion, low = 0.1 J/m^2
rough adhesion, high = 0.4 J/m^2
peeling pressure, low adhesion = 0.56 MPa
peeling pressure, high adhesion = 1.58 MPa
rough pretension = 0.07 N/m
deflection change by pretension = -0.46 percent
deflection with large rotations = 334.9 nm
change by large rotations = 1.05 percent
rough softening coefficient = -700 N/m
softened modulus estimate = 337.9 N/m
change by softening estimate = 0.89 percent
rough bending stiffness = 1.5 eV
bending edge length = 0.245 nm
bending loss if tension stayed fixed (upper estimate) = 0.076 nm
false bending-only deflection = 2.54 m
no test failed
```
